# Kinetic energy of the relativistic electron gas and its two density limits: verification in Python

```python
"""Kinetic energy density of the relativistic free-electron gas at T = 0.

Result under test (Hartree atomic units, hbar = m = 1):
  t = c^5/(8 pi^2) [x(1+2x^2)sqrt(1+x^2) - asinh(x) - 8x^3/3]
with n = number density, k = (3 pi^2 n)^(1/3) = Fermi momentum, x = k/c.
Limits: t_NR = (3/10)(3 pi^2)^(2/3) n^(5/3) for x << 1,
        t_UR = (3/4)(3 pi^2)^(1/3) c n^(4/3) for x >> 1.
The limits are equal at x = 5/2, i.e. n = 125 c^3/(24 pi^2).
Kinetic energy means energy above the rest energy c^2.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

mp.mp.dps = 50
c = 1.0 / const.fine_structure
bohr = const.physical_constants["Bohr radius"][0]
hartree_keV = const.physical_constants["Hartree energy in eV"][0] / 1000.0
pi = np.pi


def kinetic(p):
    """sqrt(c^4 + p^2 c^2) - c^2, written without cancellation."""
    return p**2 * c**2 / (np.sqrt(c**4 + p**2 * c**2) + c**2)


def density(k):
    return k**3 / (3 * pi**2)


def fermi_momentum(n):
    return (3 * pi**2 * n) ** (1 / 3)


def t_quadrature(k):
    """Integral over the Fermi sphere, with p = k u."""
    value = quad(lambda u: u**2 * kinetic(k * u), 0, 1,
                 epsabs=0, epsrel=1e-12, limit=200)[0]
    return k**3 * value / pi**2


def t_closed(k):
    """Closed form, evaluated with 50 digits to survive cancellation."""
    x = mp.mpf(float(k)) / mp.mpf(c)
    bracket = (x * (1 + 2 * x**2) * mp.sqrt(1 + x**2)
               - mp.asinh(x) - 8 * x**3 / 3)
    return float(mp.mpf(c)**5 * bracket / (8 * mp.pi**2))


def t_nr(n):
    return 0.3 * (3 * pi**2) ** (2 / 3) * n ** (5 / 3)


def t_ur(n):
    return 0.75 * (3 * pi**2) ** (1 / 3) * c * n ** (4 / 3)


def exponent(k):
    """Local exponent d ln t / d ln n from the Fermi-surface formula."""
    return density(k) * kinetic(k) / t_closed(k)


# Test: spectrum of the free Dirac matrix, including its twofold degeneracy
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
p_vector = np.array([30.0, -50.0, 80.0])
sigma_p = sum(comp * s for comp, s in zip(p_vector, pauli))
one = np.eye(2)
dirac = np.block([[c**2 * one, c * sigma_p], [c * sigma_p, -c**2 * one]])
levels = np.linalg.eigvalsh(dirac)
t_single = kinetic(np.linalg.norm(p_vector))
assert np.allclose(levels[2:] - c**2, t_single, rtol=1e-9)
assert np.allclose(levels[:2] + c**2, -t_single, rtol=1e-9)

# Test: explicit sum over plane-wave states in a periodic box.
# The tolerance covers the ragged surface of the finite lattice sphere.
radius = 60.5
m = np.arange(-61, 62)
m2 = (m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2).ravel()
m2 = m2[m2 <= radius**2]
box_errors = []
for x in (0.1, 1.0, 2.5):
    k = x * c
    box = 2 * pi * radius / k
    n_sum = 2 * m2.size / box**3
    t_sum = 2 * np.sum(kinetic(2 * pi * np.sqrt(m2) / box)) / box**3
    assert abs(n_sum / density(k) - 1) < 2e-3
    box_errors.append(abs(t_sum / t_closed(k) - 1))
assert max(box_errors) < 2e-3

# Test: closed form against quadrature; both limits lie above the true value
quad_errors = []
for x in np.geomspace(1e-3, 1e3, 25):
    k = x * c
    t_num = t_quadrature(k)
    quad_errors.append(abs(t_closed(k) / t_num - 1))
    assert t_num < t_nr(density(k)) and t_num < t_ur(density(k))
assert max(quad_errors) < 1e-9

# Test: leading corrections to both limits, extracted from quadrature
x_low, x_high = 1e-2, 1e4
corr_low = (t_quadrature(x_low * c) / t_nr(density(x_low * c)) - 1) / x_low**2
corr_high = (t_quadrature(x_high * c) / t_ur(density(x_high * c)) - 1) * x_high
assert abs(corr_low + 5 / 28) < 1e-4
assert abs(corr_high + 4 / 3) < 1e-3

# Test: crossover from law coefficients measured at extreme densities
k_tiny, k_huge = 1e-4 * c, 1e7 * c
coef_nr = t_quadrature(k_tiny) / density(k_tiny) ** (5 / 3)
coef_ur = t_quadrature(k_huge) / density(k_huge) ** (4 / 3)
n_cross_numeric = (coef_ur / coef_nr) ** 3
n_cross = 125 * c**3 / (24 * pi**2)
assert abs(n_cross_numeric / n_cross - 1) < 1e-5

# Test: local exponent against finite differences, its fall and its limits
h = 1e-3
for x in (0.1, 1.0, 2.5, 20.0):
    n0 = density(x * c)
    up = t_quadrature(fermi_momentum(n0 * np.exp(h)))
    down = t_quadrature(fermi_momentum(n0 * np.exp(-h)))
    assert abs(np.log(up / down) / (2 * h) - exponent(x * c)) < 1e-6
slopes = np.array([exponent(x * c) for x in np.geomspace(1e-2, 1e4, 200)])
assert np.all(np.diff(slopes) < 0)
assert abs(slopes[0] - 5 / 3) < 1e-4 and abs(slopes[-1] - 4 / 3) < 1e-3

# Other markers of the crossover and the 1 percent validity edges
x_half = brentq(lambda x: exponent(x * c) - 1.5, 0.5, 10)
x_nr = brentq(lambda x: t_nr(density(x * c)) / t_closed(x * c) - 1.01, 0.01, 2)
x_ur = brentq(lambda x: t_ur(density(x * c)) / t_closed(x * c) - 1.01, 5, 1000)

print(f"speed of light c = {c:.6f} a.u.")
print(f"Dirac test: |p| = {np.linalg.norm(p_vector):.4f} a.u.,"
      f" T(p) = {t_single:.4f} hartree")
print(f"box sum: {m2.size} momenta, largest rel. error of t ="
      f" {max(box_errors):.1e}")
print(f"closed form vs quadrature: largest rel. error = {max(quad_errors):.1e}")
print(f"low-density correction coefficient of x^2 = {corr_low:.5f}")
print(f"high-density correction coefficient of 1/x = {corr_high:.5f}")

n = 1.0e5
k = fermi_momentum(n)
x = k / c
root = np.sqrt(1 + x**2)
first, second, third = x * (1 + 2 * x**2) * root, np.arcsinh(x), 8 * x**3 / 3
prefactor = c**5 / (8 * pi**2)
t = t_closed(k)
assert abs(t / t_quadrature(k) - 1) < 1e-9
print(f"EXAMPLE n = {n:.0f} bohr^-3")
print(f"k = {k:.4f} a.u.")
print(f"x = k/c = {x:.6f}")
print(f"sqrt(1+x^2) = {root:.6f}")
print(f"x(1+2x^2)sqrt(1+x^2) = {first:.6f}")
print(f"asinh x = {second:.6f}")
print(f"8x^3/3 = {third:.6f}")
print(f"bracket = {first - second - third:.6f}")
print(f"c^5/(8 pi^2) = {prefactor:.5e} hartree/bohr^3")
print(f"t = {t:.5e} hartree/bohr^3")
print(f"t/n = {t / n:.2f} hartree = {t / n * hartree_keV:.3f} keV")
print(f"t_NR/n = {t_nr(n) / n:.2f} hartree, t_NR/t = {t_nr(n) / t:.4f}")
print(f"t_UR/n = {t_ur(n) / n:.2f} hartree, t_UR/t = {t_ur(n) / t:.4f}")
print(f"T(k) = {kinetic(k):.2f} hartree, local exponent = {exponent(k):.4f}")

print("TABLE n [bohr^-3], x, t/n, t_NR/n, t_UR/n [hartree], exponent")
for n in (1.0, 1e3, 1e5, 1e7, 1e9):
    k = fermi_momentum(n)
    print(f"{n:.0e} {k / c:9.5f} {t_closed(k) / n:.5e} {t_nr(n) / n:.5e}"
          f" {t_ur(n) / n:.5e} {exponent(k):.4f}")

k_cross = fermi_momentum(n_cross)
print(f"CROSSOVER t_NR = t_UR: x = {k_cross / c:.6f}")
print(f"n_x = {n_cross:.5e} bohr^-3 = {n_cross / bohr**3:.4e} m^-3")
print(f"n_x from measured coefficients = {n_cross_numeric:.5e} bohr^-3")
print(f"t/t_NR = t/t_UR at n_x = {t_closed(k_cross) / t_nr(n_cross):.4f}")
print(f"local exponent at n_x = {exponent(k_cross):.4f}")
print(f"marker k = c: n = {density(c):.5e} bohr^-3,"
      f" exponent = {exponent(c):.4f}")
print(f"marker exponent 3/2: x = {x_half:.4f},"
      f" n = {density(x_half * c):.5e} bohr^-3")
print(f"t_NR 1 percent too high: x = {x_nr:.4f},"
      f" n = {density(x_nr * c):.4e} bohr^-3")
print(f"t_UR 1 percent too high: x = {x_ur:.2f},"
      f" n = {density(x_ur * c):.4e} bohr^-3")
print(f"ratio of these two densities = {(x_ur / x_nr)**3:.3e}")

x = 1e-4
naive = x * (1 + 2 * x**2) * np.sqrt(1 + x**2) - np.arcsinh(x) - 8 * x**3 / 3
precise = t_closed(x * c) / prefactor
print(f"bracket at x = {x:.0e}: double precision {naive:.4e},"
      f" 50 digits {precise:.4e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
speed of light c = 137.035999 a.u.
Dirac test: |p| = 98.9949 a.u., T(p) = 4387.4607 hartree
box sum: 928161 momenta, largest rel. error of t = 1.0e-03
closed form vs quadrature: largest rel. error = 1.7e-11
low-density correction coefficient of x^2 = -0.17856
high-density correction coefficient of 1/x = -1.33323
EXAMPLE n = 100000 bohr^-3
k = 143.5953 a.u.
x = k/c = 1.047866
sqrt(1+x^2) = 1.448455
x(1+2x^2)sqrt(1+x^2) = 4.850915
asinh x = 0.914818
8x^3/3 = 3.068215
bracket = 0.867883
c^5/(8 pi^2) = 6.12045e+08 hartree/bohr^3
t = 5.31184e+08 hartree/bohr^3
t/n = 5311.84 hartree = 144.542 keV
t_NR/n = 6185.89 hartree, t_NR/t = 1.1645
t_UR/n = 14758.30 hartree, t_UR/t = 2.7784
T(k) = 8421.48 hartree, local exponent = 1.5854
TABLE n [bohr^-3], x, t/n, t_NR/n, t_UR/n [hartree], exponent
1e+00   0.02258 2.87097e+00 2.87123e+00 3.17958e+02 1.6666
1e+03   0.22576 2.84561e+02 2.87123e+02 3.17958e+03 1.6608
1e+05   1.04787 5.31184e+03 6.18589e+03 1.47583e+04 1.5854
1e+07   4.86376 5.24942e+04 1.33271e+05 6.85019e+04 1.4186
1e+09  22.57558 2.99801e+05 2.87123e+06 3.17958e+05 1.3528
CROSSOVER t_NR = t_UR: x = 2.500000
n_x = 1.35801e+06 bohr^-3 = 9.1643e+36 m^-3
n_x from measured coefficients = 1.35801e+06 bohr^-3
t/t_NR = t/t_UR at n_x = 0.6088
local exponent at n_x = 1.4828
marker k = c: n = 8.69127e+04 bohr^-3, exponent = 1.5902
marker exponent 3/2: x = 2.1590, n = 8.74606e+05 bohr^-3
t_NR 1 percent too high: x = 0.2380, n = 1.1722e+03 bohr^-3
t_UR 1 percent too high: x = 133.91, n = 2.0871e+11 bohr^-3
ratio of these two densities = 1.781e+08
bracket at x = 1e-04: double precision 1.1932e-20, 50 digits 8.0000e-21
ALL CHECKS PASSED
```
